# Avalanche breakdown width for uniform electron and hole ionisation coefficients: a program that tests the result

```python
"""
Avalanche breakdown of a depletion layer with uniform ionisation coefficients.
Result under test: multiplication diverges at
    W_B = ln(alpha/beta) / (alpha - beta)
alpha, beta : ionisations per unit path of an electron, of a hole (1/um)
W           : depletion width (um); p side at x=0, n side at x=W
M_n, M_p    : multiplication for electrons injected at x=0, holes at x=W
Electrons drift to +x, holes to -x. Lengths are in um inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq

alpha_cm, beta_cm = 1.0e4, 5.0e3
alpha, beta = alpha_cm * 1e-4, beta_cm * 1e-4
delta = alpha - beta


def width_formula(a, b):
    return np.log(a / b) / (a - b)


def gain_formula(a, b, W):
    m_n = (a - b) / (a * np.exp(-(a - b) * W) - b)
    return m_n, m_n * np.exp(-(a - b) * W)


def transfer(a, b, W):
    """Carries (J_n, J_p) from x=0 to x=W through the transport equations."""
    return expm(np.array([[a, b], [-a, -b]]) * W)


def gain_transport(a, b, W):
    T = transfer(a, b, W)
    jp0 = -T[1, 0] / T[1, 1]
    return T[0, 0] + T[0, 1] * jp0, 1.0 / T[1, 1]


W_B = width_formula(alpha, beta)

# Transport equations against the closed forms, for several coefficient pairs
for a, b in [(alpha, beta), (3.0, 0.4), (0.3, 2.0)]:
    root = brentq(lambda w: transfer(a, b, w)[1, 1], 0.05, 5.0)
    assert abs(root / width_formula(a, b) - 1) < 1e-8
    for fraction in (0.3, 0.7, 0.95):
        w = fraction * root
        assert np.allclose(gain_transport(a, b, w), gain_formula(a, b, w),
                           rtol=1e-8)

# Ionisation integrals for both kinds of injection reach one at W_B
int_n = quad(lambda x: alpha * np.exp(-delta * x), 0, W_B)[0]
int_p = quad(lambda x: beta * np.exp(delta * (W_B - x)), 0, W_B)[0]
assert abs(int_n - 1) < 1e-9 and abs(int_p - 1) < 1e-9

# Approach to breakdown, equal coefficients, and one ionising carrier only
gap_w = 1e-3
near_n, near_p = gain_transport(alpha, beta, W_B - gap_w)
assert abs(near_n * beta * gap_w - 1) < 1e-3
assert abs(near_p * alpha * gap_w - 1) < 1e-3
equal_root = brentq(lambda w: transfer(alpha, alpha, w)[1, 1], 0.2, 3)
assert abs(equal_root * alpha - 1) < 1e-8
single_gain = gain_transport(alpha, 0.0, 5.0)[0]
assert abs(single_gain / np.exp(5.0 * alpha) - 1) < 1e-8


# Branching picture: only free-path probabilities enter
def branching(a, b, W, dead=0.0, cells=160):
    """Mean offspring matrix and one-flight ionisation probabilities.
    A carrier cannot ionise within the path 'dead' after its birth."""
    h = W / cells
    x = (np.arange(cells) + 0.5) * h
    distance = x[None, :] - x[:, None]

    def kernel(rate, dist):
        def survive(s):
            return np.exp(-rate * np.maximum(s - dead, 0.0))
        p = survive(np.maximum(dist - h / 2, 0)) - survive(dist + h / 2)
        return np.where(dist > -h / 2, p, 0.0)

    k_e, k_h = kernel(a, distance), kernel(b, -distance)
    offspring = np.block([[2 * k_e, k_e], [k_h, 2 * k_h]])
    return x, offspring, np.r_[k_e.sum(axis=1), k_h.sum(axis=1)]


def growth(a, b, W, dead=0.0):
    return np.max(np.abs(np.linalg.eigvals(branching(a, b, W, dead)[1])))


def critical_width(a, b, dead=0.0):
    return brentq(lambda w: growth(a, b, w, dead) - 1, 1.0, 2.2, xtol=1e-6)


W_branch = critical_width(alpha, beta)
assert abs(W_branch / W_B - 1) < 1e-3  # finite cell size
growth_below, growth_above = growth(alpha, beta, 1.2), growth(alpha, beta, 1.5)
assert growth_below < 1 < growth_above
formal_above = gain_transport(alpha, beta, 1.5)[0]
assert formal_above < 0

# Gain of a pair born at x, from the sum over all generations
x, offspring, first = branching(alpha, beta, 1.2)
events = np.linalg.solve(np.eye(len(first)) - offspring, first)
pair_gain = 1 + events[:len(x)] + events[len(x):]
pair_formula = gain_formula(alpha, beta, 1.2)[0] * np.exp(-delta * x)
assert np.allclose(pair_gain, pair_formula, rtol=3e-3)  # finite cell size

# Rough GaAs parameters, used only to size neglected effects
field = 0.32             # MV/cm
threshold = 2.0          # eV
energy_gap = 1.42        # eV
mass_ratio = 0.067
permittivity = 12.9
donors = 1e15            # 1/cm3
velocity = 1e7           # cm/s
power_n, power_p = 5, 6  # local powers of field in alpha and beta
heating, field_rise = 50.0, 5e-4  # K, relative rise per K

dead = threshold / (field * 100)  # um, since 1 MV/cm = 100 V/um
W_dead_mean = critical_width(1 / (1 / alpha - dead),
                             1 / (1 / beta - dead), dead)
W_dead_rate = critical_width(alpha, beta, dead)

# Field tilt from ionised donors, in MV/cm per um
tilt = const.e * donors * 1e6 / (permittivity * const.epsilon_0) * 1e-6 * 1e-8


def local_rates(pos, W, slope, hold_mean):
    f = field - slope * (pos - (W / 2 if hold_mean else 0.0))
    return alpha * (f / field)**power_n, beta * (f / field)**power_p


def tilted_width(slope, hold_mean):
    def excess(W):
        pos = np.linspace(0, W, 4001)
        a, b = local_rates(pos, W, slope, hold_mean)
        phase = cumulative_trapezoid(a - b, pos, initial=0)
        return trapezoid(a * np.exp(-phase), pos) - 1
    return brentq(excess, 0.8, 2.5)


assert abs(tilted_width(0.0, True) / W_B - 1) < 1e-6
W_tilt_mean, W_tilt_peak = tilted_width(tilt, True), tilted_width(tilt, False)
for W, hold in [(W_tilt_mean, True), (W_tilt_peak, False)]:
    def slopes(pos, j):
        a, b = local_rates(pos, W, tilt, hold)
        rate = a * j[0] + b * j[1]
        return [rate, -rate]
    # At breakdown a current persists with no carrier injected at either end
    end = solve_ivp(slopes, (0, W), [0, 1], rtol=1e-9, atol=1e-11).y[:, -1]
    assert abs(end[1]) < 1e-5


def scaled_width(field_factor):
    return width_formula(alpha * field_factor**power_n,
                         beta * field_factor**power_p)


W_field = scaled_width(1.01)
W_hot = scaled_width(1 / (1 + field_rise * heating))

# Two-band tunnelling exponent: quadrature of the decay constant in the gap
gap_J, mass = energy_gap * const.e, mass_ratio * const.m_e
force = const.e * field * 1e8
band_speed = np.sqrt(gap_J / (2 * mass))
shape = quad(lambda u: np.sqrt(1 - u * u), -1, 1)[0]
tunnel = 2 * (gap_J / 2)**2 * shape / (const.hbar * band_speed * force)
tunnel_closed = (np.pi * np.sqrt(mass) * gap_J**1.5
                 / (2 * np.sqrt(2) * const.hbar * force))
assert abs(tunnel / tunnel_closed - 1) < 1e-6
current_scale = const.e * donors * velocity


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def show_width(label, W):
    print(f"{label}: {W:.3f} um ({100 * (W / W_B - 1):+.1f} %)")


show("electron coefficient alpha", alpha_cm, "1/cm", 5)
show("hole coefficient beta", beta_cm, "1/cm")
show("alpha - beta", alpha_cm - beta_cm, "1/cm")
show("ln(alpha/beta)", np.log(alpha / beta))
show("breakdown width W_B, formula", W_B * 1e-4, "cm")
show("breakdown width W_B, formula", W_B, "um", 5)
show("breakdown width, branching calculation", W_branch, "um", 5)
show("alpha W_B", alpha * W_B)
show("beta W_B", beta * W_B)
show("electron ionisation integral at W_B", int_n)
show("hole ionisation integral at W_B", int_p)
for W in (0.5, 1.0, 1.2, 1.3, 1.38):
    m_n, m_p = gain_transport(alpha, beta, W)
    print(f"W = {W:.2f} um: M_n = {m_n:.4g}, M_p = {m_p:.4g}")
show("M_n at 0.001 um below W_B", near_n)
show("M_p at 0.001 um below W_B", near_p)
show("breakdown width if beta = alpha", equal_root, "um")
show("M_n at 5 um if beta = 0", single_gain)
show("growth per generation at 1.2 um", growth_below)
show("growth per generation at 1.5 um", growth_above)
show("formal M_n at 1.5 um (not a gain)", formal_above)
print("Rough GaAs inputs and neglected effects (change from W_B)")
show("field", field, "MV/cm")
show("voltage across W_B", field * 100 * W_B, "V", 3)
show("ionisation threshold", threshold, "eV")
show("dead space", dead * 1000, "nm", 3)
show_width("width with dead space, mean path held", W_dead_mean)
show_width("width with dead space, later rate held", W_dead_rate)
show("residual donors", donors, "1/cm3")
show("relative permittivity", permittivity)
show("field drop across W_B", tilt * W_B, "MV/cm", 3)
print(f"field powers: alpha {power_n}, beta {power_p}")
show_width("width with tilted field, mean held", W_tilt_mean)
show_width("width with tilted field, peak held", W_tilt_peak)
show_width("width for 1 % higher field", W_field)
show("warming", heating, "K")
show("rise of breakdown field", field_rise * 100, "% per K")
show_width("width after warming, same field", W_hot)
show("energy gap", energy_gap, "eV")
show("effective mass / electron mass", mass_ratio)
show("tunnelling exponent", tunnel, "", 3)
show("tunnelling factor exp(-exponent)", np.exp(-tunnel), "", 2)
show("carrier velocity", velocity, "cm/s")
show("current density for carriers = donors", current_scale, "A/cm2", 2)
print("checks complete")
```

Printed output:

```
electron coefficient alpha: 10000 1/cm
hole coefficient beta: 5000 1/cm
alpha - beta: 5000 1/cm
ln(alpha/beta): 0.6931
breakdown width W_B, formula: 0.0001386 cm
breakdown width W_B, formula: 1.3863 um
breakdown width, branching calculation: 1.3863 um
alpha W_B: 1.386
beta W_B: 0.6931
electron ionisation integral at W_B: 1
hole ionisation integral at W_B: 1
W = 0.50 um: M_n = 1.793, M_p = 1.397
W = 1.00 um: M_n = 4.693, M_p = 2.847
W = 1.20 um: M_n = 10.24, M_p = 5.622
W = 1.30 um: M_n = 22.68, M_p = 11.84
W = 1.38 um: M_n = 317.2, M_p = 159.1
M_n at 0.001 um below W_B: 2000
M_p at 0.001 um below W_B: 1000
breakdown width if beta = alpha: 1 um
M_n at 5 um if beta = 0: 148.4
growth per generation at 1.2 um: 0.8963
growth per generation at 1.5 um: 1.06
formal M_n at 1.5 um (not a gain): -18.09
Rough GaAs inputs and neglected effects (change from W_B)
field: 0.32 MV/cm
voltage across W_B: 44.4 V
ionisation threshold: 2 eV
dead space: 62.5 nm
width with dead space, mean path held: 1.510 um (+8.9 %)
width with dead space, later rate held: 1.577 um (+13.8 %)
residual donors: 1e+15 1/cm3
relative permittivity: 12.9
field drop across W_B: 0.0194 MV/cm
field powers: alpha 5, beta 6
width with tilted field, mean held: 1.374 um (-0.9 %)
width with tilted field, peak held: 1.680 um (+21.2 %)
width for 1 % higher field: 1.313 um (-5.3 %)
warming: 50 K
rise of breakdown field: 0.05 % per K
width after warming, same field: 1.586 um (+14.4 %)
energy gap: 1.42 eV
effective mass / electron mass: 0.067
tunnelling exponent: 55.1
tunnelling factor exp(-exponent): 1.2e-24
carrier velocity: 1e+07 cm/s
current density for carriers = donors: 1.6e+03 A/cm2
checks complete
```
